\section{Coulomb enhancement of electron--hole recombination}
\label{app:coulomb}

An electron and a hole attract each other, so the probability of finding both at one point exceeds the product of their mean densities. This appendix derives the ratio, the contact factor $g_{eh}$, for pairs in thermal equilibrium. It then shows how $g_{eh}$ multiplies the radiative coefficient, how it enters the Auger coefficients, and how it tends to 1 under strong screening.

\subsection{Premises and conventions}

SI units are used, $\beta=1/kT$, and pair energies $E$ are measured from the onset of the pair continuum. The premises are as follows.
\begin{enumerate}
\item Both bands are isotropic and parabolic, with masses $m_e$ and $m_h$, total mass $M=m_e+m_h$ and reduced mass $\mu=m_em_h/M$. Electron--hole exchange is left out, so the interaction does not depend on spin.
\item The carriers are nondegenerate, and densities are kept to leading order in the activities $z_e$ and $z_h$.
\item Electrons and holes are each in equilibrium within their bands at temperature $T$. Bound pairs are in equilibrium with unbound carriers, so a pair has the activity $z_ez_h$ whether it is bound or not.
\item The interaction is $V(r)=-e^2/(4\pi\varepsilon_0\varepsilon r)$ with the static dielectric constant $\varepsilon$. A screened form replaces it in Sec.~\ref{sec:screen}.
\end{enumerate}

The effective Bohr radius $a$ and the effective Rydberg energy $R_x$ are defined by
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},\qquad
R_x=\frac{\hbar^2}{2\mu a^2},\qquad
V(r)=-\frac{2R_xa}{r}.
\label{eq:units}
\end{equation}
The third relation follows from the first two, because $e^2/(4\pi\varepsilon_0\varepsilon)=\hbar^2/(\mu a)=2R_xa$. Temperature enters through
\begin{equation}
\xi=\sqrt{R_x/kT}.
\end{equation}

\subsection{The contact factor as a density matrix}

Let $\nu_e$ and $\nu_h$ be the numbers of internal (spin and band) states. To leading order in the activities the densities are
\begin{equation}
n=\frac{\nu_ez_e}{\lambda_e^3},\qquad p=\frac{\nu_hz_h}{\lambda_h^3},\qquad
\lambda_i^2=\frac{2\pi\hbar^2}{m_ikT}.
\label{eq:np}
\end{equation}
These are densities of unbound carriers; bound pairs are not counted in $n$ or $p$. The joint density of an electron at $\mathbf r_e$ and a hole at $\mathbf r_h$ is, to order $z_ez_h$,
\begin{equation}
\rho_{eh}(\mathbf r_e,\mathbf r_h)=\nu_e\nu_hz_ez_h
\langle\mathbf r_e\mathbf r_h|e^{-\beta H_2}|\mathbf r_e\mathbf r_h\rangle ,
\end{equation}
where $H_2$ is the Hamiltonian of one electron and one hole. The contact factor is defined as
\begin{equation}
g_{eh}=\frac{\rho_{eh}(\mathbf r,\mathbf r)}{np}.
\label{eq:def}
\end{equation}

In centre-of-mass and relative coordinates $H_2=P^2/2M+H$, with $H=p_r^2/2\mu+V(r)$, and the Jacobian of the transformation is 1. The centre of mass is free and contributes the factor $(MkT/2\pi\hbar^2)^{3/2}$. Since $m_em_h=M\mu$,
\begin{equation}
\frac{1}{\lambda_e^3\lambda_h^3}=
\left(\frac{MkT}{2\pi\hbar^2}\right)^{3/2}\frac{1}{\lambda^3},\qquad
\lambda^2=\frac{2\pi\hbar^2}{\mu kT}.
\end{equation}
The activities, the internal-state numbers and the centre-of-mass factor cancel in Eq.~\eqref{eq:def}, which leaves
\begin{equation}
g_{eh}=\lambda^3\,\langle 0|e^{-\beta H}|0\rangle ,
\label{eq:kernel}
\end{equation}
where $|0\rangle$ denotes zero separation. For $V=0$ the matrix element is $\lambda^{-3}$, and $g_{eh}=1$.

Insertion of the eigenstates of $H$ splits the factor into a continuum part and a bound part:
\begin{equation}
g_{eh}=\lambda^3\!\int\!\frac{d^3k}{(2\pi)^3}\,S(k)\,e^{-\beta\hbar^2k^2/2\mu}
+\lambda^3\sum_b|\phi_b(0)|^2e^{-\beta E_b}.
\label{eq:split}
\end{equation}
Here $S(k)=|\phi_{\mathbf k}(0)|^2$, and the scattering state $\phi_{\mathbf k}$ is normalised to an incident plane wave of unit amplitude. States of angular momentum $l$ vary as $r^l$ near the origin, so s-waves alone contribute.

\subsection{Contact density of the continuum states}

The s-wave part of $\phi_{\mathbf k}$ is written $u(r)/(kr)$, with $u(0)=0$ and
\begin{equation}
u''+\left(k^2+\frac{2}{ar}\right)u=0 .
\label{eq:radial}
\end{equation}
The s-wave part of a plane wave is $\sin(kr)/(kr)$. Scattering changes the phase of its outgoing component, so that at large $r$
\begin{equation}
u\to e^{i\delta}\sin(\theta+\delta),\qquad \theta=kr+\eta\ln 2kr,\qquad \eta=\frac{1}{ka}.
\end{equation}
The logarithm is the phase accumulated in the Coulomb tail. Because $E=\hbar^2k^2/2\mu=R_x(ka)^2$,
\begin{equation}
\eta=\sqrt{R_x/E}.
\end{equation}

Let $f(r)$ be a second solution of Eq.~\eqref{eq:radial}, with the purely outgoing form $f\to N e^{i\theta}$ up to a constant phase. The Wronskian $fu'-f'u$ does not depend on $r$. At large $r$ its modulus is $k|N|$. At the origin it equals $f(0)u'(0)$, because $u$ vanishes as $r$ while $f'$ diverges no faster than $\ln r$. With $\phi_{\mathbf k}(0)=u'(0)/k$ this gives
\begin{equation}
S(k)=\frac{|N|^2}{|f(0)|^2}.
\label{eq:wronskian}
\end{equation}

With $z=-2ikr$, Eq.~\eqref{eq:radial} becomes Whittaker's equation $d^2f/dz^2=(1/4-i\eta/z)f$. Its outgoing solution is the Whittaker function $W_{i\eta,1/2}(z)$, whose integral representation is
\begin{equation}
f(r)=\frac{e^{ikr}}{\Gamma(1-i\eta)}\int_0^\infty e^{-t}\left(1+\frac{z}{t}\right)^{i\eta}dt .
\end{equation}
For $r\to0$ the integral tends to 1, so $f(0)=1/\Gamma(1-i\eta)$. For $r\to\infty$ the bracket tends to $(z/t)^{i\eta}$, the integral tends to $z^{i\eta}\Gamma(1-i\eta)$, and $f\to e^{ikr}z^{i\eta}$. The phase of $z$ is $-\pi/2$, hence $|N|=e^{\pi\eta/2}$. With $|\Gamma(1-i\eta)|^2=\pi\eta/\sinh\pi\eta$, Eq.~\eqref{eq:wronskian} yields the Sommerfeld factor
\begin{equation}
S=\frac{\pi\eta\,e^{\pi\eta}}{\sinh\pi\eta}=\frac{2\pi\eta}{1-e^{-2\pi\eta}}.
\label{eq:sommerfeld}
\end{equation}

\subsection{Thermal mean and bound-state sum}

Let $y^2=E/kT$. Then $k=y\sqrt{2\mu kT}/\hbar$ and $k\lambda=2\sqrt\pi\,y$. The continuum part of Eq.~\eqref{eq:split} becomes
\begin{equation}
g_c=\langle S\rangle=\frac{4}{\sqrt\pi}\int_0^\infty y^2e^{-y^2}
\frac{2\pi\xi/y}{1-e^{-2\pi\xi/y}}\,dy .
\label{eq:gc}
\end{equation}
The weight $4y^2e^{-y^2}/\sqrt\pi$ integrates to 1, so $g_c$ is the Maxwell--Boltzmann mean of the Sommerfeld factor.

With $X=2\pi\eta$, the identity $X/(1-e^{-X})=X+X/(e^X-1)$ isolates the low-temperature form. The last term lies between 0 and 1 for $X>0$, and the mean of $X$ is
\begin{equation}
\langle 2\pi\eta\rangle=\frac{4}{\sqrt\pi}\,2\pi\xi\int_0^\infty y\,e^{-y^2}dy=4\sqrt\pi\,\xi .
\end{equation}
Therefore
\begin{equation}
4\sqrt{\pi R_x/kT}<g_c<4\sqrt{\pi R_x/kT}+1 ,
\label{eq:bracket}
\end{equation}
and the ratio of $g_c$ to $4\sqrt{\pi R_x/kT}$ tends to 1 for $kT\ll R_x$.

The bound s-states have energies $-R_x/n^2$ and radial functions proportional to $e^{-r/na}L^{(1)}_{n-1}(2r/na)$. With $L^{(1)}_{n-1}(0)=n$ and
\begin{equation}
4\pi\int_0^\infty r^2e^{-2r/na}\left[L^{(1)}_{n-1}\!\left(\frac{2r}{na}\right)\right]^2dr=\pi n^5a^3 ,
\end{equation}
the contact density is $|\phi_n(0)|^2=1/(\pi n^3a^3)$. Equation~\eqref{eq:units} gives $\lambda^2=4\pi a^2\xi^2$, so $\lambda^3=8\pi^{3/2}a^3\xi^3$. The bound part is therefore
\begin{equation}
g_b=8\sqrt\pi\left(\frac{R_x}{kT}\right)^{3/2}\sum_{n=1}^\infty\frac{1}{n^3}
\exp\!\left(\frac{R_x}{n^2kT}\right).
\label{eq:gb}
\end{equation}
The sum converges because its terms fall as $n^{-3}$. Expanding the exponential and summing over $n$ first gives a form suited to evaluation,
\begin{equation}
g_b=8\sqrt\pi\sum_{j=0}^\infty\frac{\zeta(2j+3)}{j!}\,\xi^{2j+3}.
\label{eq:gbzeta}
\end{equation}
The contact factor of the unscreened pair is
\begin{equation}
g_{eh}=g_c+g_b .
\label{eq:total}
\end{equation}

\subsection{A single series for the sum}

The two parts combine into one series. The Sommerfeld factor is first written as
\begin{equation}
S=\pi\eta+\pi\eta\coth\pi\eta
=1+\pi\eta+2\sum_{n=1}^\infty\frac{\eta^2}{n^2+\eta^2},
\end{equation}
where the second equality is the partial-fraction expansion of the hyperbolic cotangent. The mean of $\pi\eta$ is $2\sqrt\pi\,\xi$. With $b_n=\xi/n$ and $\eta=\xi/y$, each term of the sum equals $b_n^2/(y^2+b_n^2)$. All terms are positive, so they may be averaged one by one.

The average needs the integral
\begin{equation}
D(t)=\int_0^\infty\frac{e^{-t(y^2+b^2)}}{y^2+b^2}\,dy,\qquad
D'(t)=-\frac12\sqrt{\frac{\pi}{t}}\,e^{-tb^2}.
\end{equation}
Since $D(\infty)=0$, integration from $t=1$ to infinity with $s=b\sqrt t$ gives $D(1)=(\pi/2b)\,\mathrm{erfc}\,b$. Writing $y^2/(y^2+b^2)=1-b^2/(y^2+b^2)$, one obtains
\begin{equation}
\frac{4}{\sqrt\pi}\int_0^\infty\frac{y^2e^{-y^2}b^2}{y^2+b^2}\,dy
=2b^2-2\sqrt\pi\,b^3e^{b^2}\mathrm{erfc}\,b .
\label{eq:erfc}
\end{equation}
Twice this expression, summed over $n$ with $\sum n^{-2}=\pi^2/6$, completes $g_c$. The bound part adds $8\sqrt\pi\,b_n^3e^{b_n^2}$ for each $n$. Because $2-\mathrm{erfc}\,b=1+\mathrm{erf}\,b$,
\begin{equation}
g_{eh}=1+2\sqrt\pi\,\xi+\frac{2\pi^2}{3}\xi^2
+4\sqrt\pi\sum_{n=1}^\infty\frac{\xi^3}{n^3}\,e^{\xi^2/n^2}
\left[1+\mathrm{erf}\!\left(\frac{\xi}{n}\right)\right].
\label{eq:series}
\end{equation}
Every term after the first is positive and increases with $\xi$. Hence $g_{eh}>1$, the factor decreases as the temperature rises at fixed $R_x$, and it tends to 1 for $kT\gg R_x$. In the opposite limit the $n=1$ term of Eq.~\eqref{eq:gb} dominates, because it grows as $\xi^3e^{\xi^2}$, whereas the other bound terms together grow no faster than $\xi^3e^{\xi^2/4}$ and $g_c$ obeys Eq.~\eqref{eq:bracket}.

\subsection{Radiative and Auger coefficients}

For radiative recombination a further premise is that the optical transition is local and that its strength is the same for all thermally occupied pair states. The recombination rate of a pair with relative wave function $\phi$ is then proportional to $|\phi(0)|^2$. Summation over the thermal population gives a rate per volume proportional to $\rho_{eh}(\mathbf r,\mathbf r)$. If $B_0$ is the coefficient for uncorrelated carriers,
\begin{equation}
R_{\mathrm{rad}}=B_0\,\rho_{eh}(\mathbf r,\mathbf r)=B_0g_{eh}\,np,\qquad B=g_{eh}B_0 .
\label{eq:B}
\end{equation}
This rate includes recombination from bound pairs, while $n$ and $p$ keep the meaning of Eq.~\eqref{eq:np}.

An Auger event with two electrons and one hole involves a triple density. If the event is taken as local, with the coefficient $C_{n0}$ for uncorrelated carriers,
\begin{equation}
R_{eeh}=C_{n0}\,g_{eeh}\,n^2p,\qquad C_n=g_{eeh}C_{n0},
\end{equation}
where $g_{eeh}$ is the triple density at contact divided by $n^2p$. Expressing $g_{eeh}$ through pair factors requires a closure premise. If the second electron is uncorrelated with the recombining pair, then $g_{eeh}=g_{eh}$. If instead the Kirkwood superposition form is adopted, each of the three pairs contributes its own factor,
\begin{equation}
g_{eeh}=g_{eh}^2\,g_{ee},
\end{equation}
with $g_{ee}$ the contact factor of the two electrons. The process with two holes follows by exchanging the labels $e$ and $h$.

\subsection{Approach to unity under screening}
\label{sec:screen}

Screening is represented by the Hulth\'en potential with inverse screening length $\kappa$,
\begin{equation}
V_\kappa(r)=-\frac{2R_xa\,\kappa}{e^{\kappa r}-1},\qquad A=\frac{2}{\kappa a}.
\label{eq:hulthen}
\end{equation}
It equals the Coulomb potential for $\kappa\to0$ and decays exponentially for $\kappa r\gg1$. Strong screening means small $A$.

With $x=e^{-\kappa r}$ and $q=k/\kappa$, the outgoing solution is $f=e^{ikr}F(x)$ with $F(0)=1$, so $|N|=1$ in Eq.~\eqref{eq:wronskian}. Insertion of $F=\sum_jc_jx^j$ into the radial equation gives
\begin{equation}
j(j-2iq)\,c_j=\left[(j-1)(j-1-2iq)-A\right]c_{j-1}.
\end{equation}
This is the recurrence of a hypergeometric series with upper parameters $\alpha$ and $\gamma$, where $\alpha+\gamma=-2iq$ and $\alpha\gamma=-A$, and lower parameter $1-2iq$. Gauss's theorem applies at $x=1$, because the lower parameter exceeds the sum of the upper ones by 1:
\begin{equation}
f(0)=\frac{\Gamma(1-2iq)}{\Gamma(1+\alpha)\Gamma(1+\gamma)}
=\prod_{j=1}^\infty\left[1-\frac{A}{j(j-2iq)}\right].
\label{eq:product}
\end{equation}
For $q^2>A$ the parameters $\alpha$ and $\gamma$ are imaginary, and $|\Gamma(1+iv)|^2=\pi v/\sinh\pi v$ gives
\begin{equation}
S_\kappa=\frac{1}{|f(0)|^2}=\frac{\pi A}{q}\,
\frac{\sinh2\pi q}{\cosh2\pi q-\cosh\!\left(2\pi\sqrt{q^2-A}\right)}.
\label{eq:Sk}
\end{equation}
Both sides of the corresponding formula for $|f(0)|^2$ are entire functions of $A$, so the result also holds for $q^2<A$, where the second hyperbolic cosine becomes $\cos(2\pi\sqrt{A-q^2})$. For $\kappa\to0$ at fixed $k$, $A/q=2\eta$ and $\sqrt{q^2-A}\to q-\eta$, which returns Eq.~\eqref{eq:sommerfeld}.

A bound s-state has $k=iK$ with $K>0$ and $f(0)=0$. By Eq.~\eqref{eq:product} this requires $A=j(j+2K/\kappa)>1$. For $A<1$ there is therefore no bound contribution, and the contact factor is $g_\kappa=\langle S_\kappa\rangle$ with the weight of Eq.~\eqref{eq:gc} and $q=Ay/(2\xi)$. In each factor of Eq.~\eqref{eq:product} the subtracted term has modulus at most $A/j^2$. Euler's products for the sine and the hyperbolic sine then give, for every $k$,
\begin{equation}
\left(\frac{\pi\sqrt A}{\sinh\pi\sqrt A}\right)^2\le S_\kappa\le
\left(\frac{\pi\sqrt A}{\sin\pi\sqrt A}\right)^2 .
\label{eq:bounds}
\end{equation}
The thermal mean $g_\kappa$ obeys the same bounds. Both tend to 1 for $A\to0$, so $g_\kappa\to1$ at any fixed temperature when the screening length becomes much shorter than $a$.

\subsection{Numerical illustration for GaAs}

GaAs is represented by an isotropic pair with $R_x=4.2$~meV at $T=300$~K. Then $R_x/kT=0.162$ and $\xi=0.403$. Equations~\eqref{eq:gc}, \eqref{eq:gbzeta} and \eqref{eq:total} give
\begin{equation}
g_c=3.11,\qquad g_b=1.29,\qquad g_{eh}=4.39.
\end{equation}
The low-temperature form $4\sqrt\pi\,\xi=2.86$ lies below $g_c$ by less than 1, as Eq.~\eqref{eq:bracket} requires. The continuum supplies the larger part of the factor; the bound part contributes 29.3 per cent. In this unscreened model $B=4.39\,B_0$. The Auger coefficient $C_n$ acquires the same multiplier if the second electron is uncorrelated with the pair.

For the screened pair, the static dielectric constant $\varepsilon=12.87$ (compiled value at 300~K, Rakita 2019) and Eq.~\eqref{eq:units} give $a=e^2/(8\pi\varepsilon_0\varepsilon R_x)=13.3$~nm. Two screening lengths $1/\kappa$ are assumed, 4~nm and 1~nm. They correspond to $A=0.601$ and $A=0.150$, both below 1, so neither model has a bound s-state. The thermal means of Eq.~\eqref{eq:Sk} are
\begin{equation}
g_\kappa=2.82\quad(1/\kappa=4~\mathrm{nm}),\qquad
g_\kappa=1.58\quad(1/\kappa=1~\mathrm{nm}).
\end{equation}
The second value respects the upper bound 1.68 from Eq.~\eqref{eq:bounds}. Shortening the screening length thus lowers the multiplier of $B_0$ from its unscreened value towards 1.